# Matsubara truncation and bounds on the Eliashberg critical temperature: a numerical check

```python
# Linearised isotropic Eliashberg equations on the Matsubara axis (hbar=kB=1, energies in meV).
# lam(l)=sum_j lam_j W_j^2/(W_j^2+(2 pi T l)^2);  A_nm=lam(n-m)+lam(n+m+1)-2mu;
# D_n=2n+1+lam(0)+2 sum_{l=1..n} lam(l);  S=D^-1/2 A D^-1/2;  rho_N=top eigenvalue of the NxN block.
# Under test: for mu=0, rho_N and Tc_N=sup{T: rho_N>1} rise strictly with N to the full values,
# Tc<=sqrt(lam<w^2>/12), power iteration plus bisection finds Tc_N; the bound fails for a
# truncated Z sum and for a cutoff-rescaled mu.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
pi = np.pi
K_PER_MEV = 1e-3*sc.e/sc.k
W, LAM, WD, LAMD, MU = 10.0, 1.5, 20.0, 0.8, 0.1
ein = (np.array([LAM]), np.array([W]))
strong = (np.array([100.0]), np.array([W]))
gx, gw = np.polynomial.legendre.leggauss(40)
wj = 0.5*WD*(gx+1)
deb = (0.5*WD*gw*2*LAMD*wj/WD**2, wj)   # alpha2F = LAMD w^2/WD^2 below WD

def lam(sp, T, l):
    nu2 = (2*pi*T*np.asarray(l, float))**2
    return sum(a*w*w/(w*w+nu2) for a, w in zip(*sp))
def build(sp, T, N, mu=0.0, drop0=False):
    lv = lam(sp, T, np.arange(2*N)); n = np.arange(N)
    A = lv[abs(n[:, None]-n)] + lv[n[:, None]+n+1] - 2*mu
    D = 2*n+1+lv[0]+2*np.concatenate(([0.0], np.cumsum(lv[1:N])))
    if drop0:
        A = A-lv[0]*np.eye(N); D = D-lv[0]
    return A/np.sqrt(np.outer(D, D)), D
def top(*a, **k): return np.linalg.eigvalsh(build(*a, **k)[0])[-1]
def t_hi(sp): return np.sqrt(np.sum(sp[0]*sp[1]**2)/12)
def power(S, shift):
    x = np.zeros(len(S)); x[0] = 1.0
    for _ in range(5000):
        y = S@x+shift*x; r = x@y
        if np.linalg.norm(y-r*x) < 1e-12: break
        x = y/np.linalg.norm(y)
    return r-shift
def unstable(sp, T, N, mu=0.0, drop0=False):
    S, D = build(sp, T, N, mu, drop0)
    if mu > 0: return power(S, 2*mu*np.sum(1/D)) > 1
    x = np.ones(N)/np.sqrt(N)
    for _ in range(1000):
        y = S@x
        if x@y > 1: return True
        if np.max(y/x) < 1: return False
        x = y/np.linalg.norm(y)
    return False
def bisect(sp, N, mu=0.0, drop0=False, rtol=1e-11):
    hi = t_hi(sp); lo = hi/2
    for _ in range(25):
        if unstable(sp, lo, N, mu, drop0): break
        hi, lo = lo, lo/2
    else:
        return None
    while hi-lo > rtol*hi:
        mid = 0.5*(lo+hi)
        if unstable(sp, mid, N, mu, drop0): lo = mid
        else: hi = mid
    return lo, hi

print(f"model: Omega = {W} meV, lambda = {LAM}; 1 meV = {K_PER_MEV:.5f} K")
# Debye quadrature against its analytic integral
nu = 2*pi*1.0*np.arange(1, 6)
assert np.allclose(lam(deb, 1.0, np.arange(1, 6)), LAMD*(1-nu**2/WD**2*np.log(1+WD**2/nu**2)), rtol=1e-10)
# brute-force Z and the unfolded, unsymmetrised kernel
T0, N0, M = 1.5, 10, 200000
m = np.arange(-M, M); nn = np.arange(-N0, N0)
Z = np.array([1+np.sum(lam(ein, T0, k-m)*np.sign(2*m+1))/(2*k+1) for k in nn])
assert np.allclose(Z[N0:]*(2*np.arange(N0)+1), build(ein, T0, N0)[1], atol=1e-8)
for mu in (0.0, MU):
    Kf = (lam(ein, T0, nn[:, None]-nn)-mu)/np.abs(2*nn+1)[None, :]/Z[:, None]
    assert abs(np.max(np.linalg.eigvals(Kf).real)-top(ein, T0, N0, mu)) < 1e-8
# Gram integral, semidefiniteness, positive top vector
a = 2*pi*T0/W
S, D = build(ein, T0, 6)
for i, j in ((0, 0), (1, 3), (5, 2)):
    g = quad(lambda s: 2*LAM*np.exp(-s)*np.cos((i+.5)*a*s)*np.cos((j+.5)*a*s), 0, 45, limit=800)[0]
    assert abs(g-S[i, j]*np.sqrt(D[i]*D[j])) < 1e-8
for sp in (ein, deb):
    for T in (0.3, 1.5, 5.0):
        S, D = build(sp, T, 41)
        e, v = np.linalg.eigh(S)
        assert e[0] > -1e-12 and np.all(v[:, -1]*np.sign(v[0, -1]) > 0)
        r = [np.linalg.eigvalsh(S[:k, :k])[-1] for k in range(1, 42)]
        assert np.all(np.diff(r) > 1e-14)
    for T in t_hi(sp)*np.array([1, 1.5, 4]): assert top(sp, T, 200) < 1
    for N in (1, 2, 5):
        lt = np.sum(sp[0])
        assert abs(top(sp, 1e-5, N)-2*lt/(1+lt)*np.sum(1/(2*np.arange(N)+1))) < 1e-6
    for N in (2, 4, 16, 64):
        sg = np.sign([top(sp, T, N)-1 for T in np.geomspace(0.05, 2*t_hi(sp), 120)])
        assert np.sum(sg[1:] != sg[:-1]) == 1
assert top(strong, t_hi(strong), 200) < 1
# Gershgorin row value from the explicit matrix; the cut columns cost at most 3g/N
S, D = build(ein, T0, 1500)
for n in range(4):
    row = np.sum(S[n]*np.sqrt(D[n]*D))-D[n]
    assert abs(row-(2*np.sum(lam(ein, T0, np.arange(n+1, 10**6)))-(2*n+1))) < 3*LAM/a**2/1500
print(f"upper bracket T_hi = {t_hi(ein):.5f} meV = {t_hi(ein)*K_PER_MEV:.3f} K")
for N in (1, 2): print(f"low-T limit rho_{N} = {top(ein, 1e-5, N):.5f}")

# Tc_N sequence
Ns = (1, 2, 3, 4, 8, 16, 32, 64, 256)
br = [bisect(ein, N) for N in Ns]
for N, b in zip(Ns, br):
    assert abs(top(ein, b[0], N)-1) < 1e-10
    print(f"Tc_{N} = {b[0]:.8f} meV = {b[0]*K_PER_MEV:.5f} K")
assert all(br[i+1][0] > br[i][1] for i in range(len(Ns)-1))
Tc = br[-1][0]
assert abs(br[0][0]-W*np.sqrt(LAM-1)/(2*pi)) < 1e-9
def det2(T):
    l1, l2, l3 = lam(ein, T, [1, 2, 3]); return (l1-1)*(l3-3-2*l1)-(l1+l2)**2
assert abs(brentq(det2, br[0][0], t_hi(ein), xtol=1e-13)-br[1][0]) < 1e-9
T2 = br[1][0]; S2, D2 = build(ein, T2, 2)
print("at Tc_2: lam(1..3) =", *[f"{x:.5f}" for x in lam(ein, T2, [1, 2, 3])])
print(f"at Tc_2: D0, D1 = {D2[0]:.5f} {D2[1]:.5f}; S00, S01, S11 = {S2[0,0]:.5f} {S2[0,1]:.5f} {S2[1,1]:.5f}")
print(f"Tc/Omega = {Tc/W:.6f}, Tc/T_hi = {Tc/t_hi(ein):.4f}")
# Ritz gain and N^-4 law
S, D = build(ein, Tc, 256)
for N in (1, 2, 4, 8, 32):
    e, v = np.linalg.eigh(S[:N, :N]); beta = S[N, :N]@v[:, -1]; d = e[-1]-S[N, N]
    gain = 2*beta**2/(d+np.sqrt(d*d+4*beta**2)); true = np.linalg.eigvalsh(S[:N+1, :N+1])[-1]-e[-1]
    assert 1-1e-6 < true/gain < 1.3
    if N in (2, 8): print(f"at Tc, N={N}: rho_N = {e[-1]:.8f}, Ritz gain = {gain:.4e}, true gain = {true:.4e}")
r3 = [np.linalg.eigvalsh(S[:N, :N])[-1] for N in (64, 128, 256)]
expo = np.log2((r3[1]-r3[0])/(r3[2]-r3[1])); assert abs(expo-4) < 0.2
print(f"truncation exponent of rho_N (N=64,128,256) = {expo:.3f}")
hs = [np.sqrt(np.sum(S**2)-np.sum(S[:N, :N]**2)) for N in (4, 16, 64)]
assert hs[0] > hs[1] > hs[2] > r3[2]-r3[0]
print("Frobenius norm of the finite S outside block N=4,16,64:", *[f"{x:.4f}" for x in hs])
# power-iteration trace
Tp, Np = 1.6, 32
S, D = build(ein, Tp, Np); e = np.linalg.eigvalsh(S)
x = np.ones(Np)/np.sqrt(Np); rs = []
print(f"power iteration T = {Tp} meV, N = {Np}: rho1 = {e[-1]:.8f}, rho2 = {e[-2]:.5f}")
for k in range(40):
    y = S@x; rs.append(x@y); up = np.max(y/x)
    assert rs[-1] <= e[-1]+1e-13 and up >= e[-1]-1e-13
    if k in (0, 1, 2, 3, 4, 6, 8): print(f"  k={k}: Rayleigh = {rs[-1]:.8f}, upper = {up:.8f}")
    x = y/np.linalg.norm(y)
err = e[-1]-np.array(rs); assert np.all(np.diff(rs) > -1e-14) and abs(err[-1]) < 1e-12
k = int(np.argmax(err < 1e-8)); rate = err[k+1]/err[k]
assert abs(rate/(e[-2]/e[-1])**2-1) < 0.05
print(f"error ratio per step = {rate:.5f}, (rho2/rho1)^2 = {(e[-2]/e[-1])**2:.5f}")
# nonlinear Eliashberg equations, unfolded; the Z sum is cut at the same frequencies as the pairing sum
def nonlinear(T, itmax, Mf=200):
    n = np.arange(-Mf, Mf); w = pi*T*(2*n+1); L = lam(ein, T, n[:, None]-n); g = np.full(2*Mf, 0.5)
    for _ in range(itmax):
        R = np.sqrt(w*w+g*g); new = pi*T*(L@(g/R))/(1+pi*T*(L@(w/R))/w)
        done = np.max(abs(new-g)) < 1e-11*new[Mf]; g = new
        if done: break
    return g[Mf:]
fr = np.array([0.98, 0.96, 0.94]); sol = [nonlinear(f*Tc, 8000) for f in fr]
g0 = np.array([s[0] for s in sol]); Tex = np.polyfit(g0**2, fr*Tc, 2)[-1]
assert abs(Tex/Tc-1) < 1e-3 and nonlinear(1.03*Tc, 3000)[0] < 1e-6
print("nonlinear Delta_0 at 0.98,0.96,0.94 Tc =", *[f"{x:.4f}" for x in g0], "meV")
print(f"T where nonlinear gap extrapolates to zero = {Tex:.5f} meV")
S, D = build(ein, Tc, 64); v = np.linalg.eigh(S)[1][:, -1]
sh = (2*np.arange(64)+1)*v/np.sqrt(D); sh = sh/sh[0]
assert np.max(abs(sh[:20]-sol[0][:20]/g0[0])) < 0.03
print("Delta_n/Delta_0 at Tc, n=1,2,3,10:", *[f"{sh[i]:.5f}" for i in (1, 2, 3, 10)])
# removing lam(0)
assert abs(bisect(ein, 32, drop0=True)[0]-br[6][0]) < 1e-9
Ts = bisect(strong, 32, drop0=True)[0]; assert abs(top(strong, Ts, 32)-1) < 1e-9
def ratio(sp, T, dr):
    q = np.sort(abs(np.linalg.eigvalsh(build(sp, T, 32, drop0=dr)[0]))); return q[-2]/q[-1]
assert ratio(strong, Ts, False) > 0.9 and ratio(strong, Ts, True) < 0.5
print(f"|rho2/rho1| lambda=1.5: kept {ratio(ein,Tc,False):.4f}, dropped {ratio(ein,Tc,True):.4f}")
print(f"|rho2/rho1| lambda=100: kept {ratio(strong,Ts,False):.4f}, dropped {ratio(strong,Ts,True):.4f}")
print(f"lambda=100: Tc_32/(Omega sqrt(lambda)) = {Ts/(W*10):.5f}")
# truncated Z sum
def rho_cut(T, N):
    n = np.arange(-N, N); L = lam(ein, T, n[:, None]-n); Zc = 1+(L@np.sign(2*n+1))/(2*n+1)
    return np.max(np.linalg.eigvals(L/np.abs(2*n+1)[None, :]/Zc[:, None]).real)
n6 = np.arange(-6, 6); Dcut = 2*2+1+np.sum(lam(ein, T0, 2-n6)*np.sign(2*n6+1))
assert abs(Dcut-(build(ein, T0, 6)[1][2]-np.sum(lam(ein, T0, np.arange(4, 9))))) < 1e-12
tz = [brentq(lambda T: rho_cut(T, N)-1, 0.5, 5, xtol=1e-12) for N in (1, 2, 4, 16)]
assert abs(tz[0]-W*np.sqrt(2*LAM-1)/(2*pi)) < 1e-9 and tz[0] > Tc
print("truncated-Z roots N=1,2,4,16:", *[f"{x:.5f}" for x in tz], "meV")
# Debye spectrum
assert bisect(deb, 1) is None
bd = [bisect(deb, N) for N in (2, 4, 8, 16, 64)]
assert all(bd[i+1][0] > bd[i][1] for i in range(4))
print(f"Debye lambda={LAMD}, wD={WD} meV: low-T rho_1 = {top(deb,1e-5,1):.4f}, T_hi = {t_hi(deb):.4f} meV")
print("Debye Tc_N N=2,4,8,16,64:", *[f"{b[0]:.5f}" for b in bd], "meV")
# Coulomb term
S, D = build(ein, Tc, 256, 0.5); e = np.linalg.eigvalsh(S); sig = 2*0.5*np.sum(1/D)
assert e[0] > -sig and abs(power(S, 0)-e[0]) < 1e-8 and abs(power(S, sig)-e[-1]) < 1e-8
print(f"mu=0.5,N=256,T=Tc: shift {sig:.4f}, unshifted {power(S,0):.4f}, shifted {power(S,sig):.4f}")
Nm = (8, 16, 32, 64, 128, 256)
tf = np.array([bisect(ein, N, MU, rtol=1e-9)[0] for N in Nm]); df = np.diff(tf)
assert np.all(df > 0) and tf[-1] < Tc and 0.7 < df[-1]/df[-2] < 1
assert abs(top(ein, tf[2], 32, MU)-1) < 1e-8
print(f"fixed mu={MU}, Tc_N N=8..256:", *[f"{x:.5f}" for x in tf], "meV")
print(f"ratio of last two increments = {df[-1]/df[-2]:.3f}")
mus = [1/(1/MU-2*np.sum(1/(2*np.arange(8, N)+1))) for N in Nm]
tr = np.array([bisect(ein, N, u, rtol=1e-10)[0] for N, u in zip(Nm, mus)]); dr = np.diff(tr)
assert np.all(dr[1:4] < 0) and dr[2]/dr[3] > 2.5
print("rescaled mu(N):", *[f"{u:.5f}" for u in mus])
print("rescaled Tc_N:", *[f"{x:.6f}" for x in tr], "meV")
print(f"rescaled Tc_256 = {tr[-1]*K_PER_MEV:.4f} K")
print("every check passed")
```

Printed output:

```
model: Omega = 10.0 meV, lambda = 1.5; 1 meV = 11.60452 K
upper bracket T_hi = 3.53553 meV = 41.028 K
low-T limit rho_1 = 1.20000
low-T limit rho_2 = 1.60000
Tc_1 = 1.12539540 meV = 13.05967 K
Tc_2 = 1.59587265 meV = 18.51933 K
Tc_3 = 1.66518429 meV = 19.32366 K
Tc_4 = 1.68215340 meV = 19.52058 K
Tc_8 = 1.69088677 meV = 19.62193 K
Tc_16 = 1.69143986 meV = 19.62834 K
Tc_32 = 1.69147177 meV = 19.62871 K
Tc_64 = 1.69147369 meV = 19.62874 K
Tc_256 = 1.69147381 meV = 19.62874 K
at Tc_2: lam(1..3) = 0.74797 0.29870 0.14927
at Tc_2: D0, D1 = 2.50000 5.99593; S00, S01, S11 = 0.89919 0.27034 0.27506
Tc/Omega = 0.169147, Tc/T_hi = 0.4784
at Tc, N=2: rho_N = 0.97423145, Ritz gain = 1.8083e-02, true gain = 1.8232e-02
at Tc, N=8: rho_N = 0.99982616, Ritz gain = 6.6661e-05, true gain = 6.6791e-05
truncation exponent of rho_N (N=64,128,256) = 4.007
Frobenius norm of the finite S outside block N=4,16,64: 0.3880 0.2117 0.0986
power iteration T = 1.6 meV, N = 32: rho1 = 1.02825224, rho2 = 0.30465
  k=0: Rayleigh = 0.22330561, upper = 1.40011657
  k=1: Rayleigh = 0.85776928, upper = 1.11670717
  k=2: Rayleigh = 1.01640895, upper = 1.05416608
  k=3: Rayleigh = 1.02733604, upper = 1.03614261
  k=4: Rayleigh = 1.02817546, upper = 1.03065927
  k=6: Rayleigh = 1.02825167, upper = 1.02847211
  k=8: Rayleigh = 1.02825224, upper = 1.02827192
error ratio per step = 0.08774, (rho2/rho1)^2 = 0.08778
nonlinear Delta_0 at 0.98,0.96,0.94 Tc = 0.9968 1.3962 1.6936 meV
T where nonlinear gap extrapolates to zero = 1.69136 meV
Delta_n/Delta_0 at Tc, n=1,2,3,10: 0.75003 0.46549 0.29210 0.03663
|rho2/rho1| lambda=1.5: kept 0.3032, dropped 0.2232
|rho2/rho1| lambda=100: kept 0.9581, dropped 0.2291
lambda=100: Tc_32/(Omega sqrt(lambda)) = 0.18210
truncated-Z roots N=1,2,4,16: 2.25079 1.97675 1.79266 1.69877 meV
Debye lambda=0.8, wD=20.0 meV: low-T rho_1 = 0.8889, T_hi = 3.6515 meV
Debye Tc_N N=2,4,8,16,64: 0.76804 1.03531 1.07824 1.08237 1.08266 meV
mu=0.5,N=256,T=Tc: shift 2.6540, unshifted -2.3655, shifted 0.8153
fixed mu=0.1, Tc_N N=8..256: 1.31439 1.32768 1.34485 1.36149 1.37680 1.39078 meV
ratio of last two increments = 0.913
rescaled mu(N): 0.10000 0.10744 0.11609 0.12624 0.13835 0.15302
rescaled Tc_N: 1.314393 1.306741 1.304934 1.304546 1.304463 1.304446 meV
rescaled Tc_256 = 15.1375 K
every check passed
```
